# Nuclear Forces from Back-Propagated Density Matrices in an Orthogonalized Atomic Basis: a program that tests the result

```python
# Nuclear gradient from (back-propagated) density matrices in an orthogonalized
# atom-centred basis, Hartree atomic units.  phi = chi C, C^T S C = 1, C^x = C T,
# T = -S~^x/2 + kappa (tilde: AO derivative integral transformed with C).
# gam_pq = <L|E_pq|R>/<L|R>, Gam_pqrs = <L|E_pq E_rs - d_qr E_ps|R>/<L|R>.
# Result under test:
#  g = <L|H^x|R>/<L|R> = Enn^x + V~^x.gam + h~bas^x.gam + eri~^x.Gam/2
#      - tr(S~^x W) + sum kappa_tp (F_tp - F_pt),
#  F_tp = h_tq gam^s_pq + (tq|rs) Gam^s_pqrs (symmetrized), W = (F+F^T)/2,
# and g = dE0/dx when L = R = ground state.  System: NO, STO-3G, x = z of O.
import numpy as np
from itertools import combinations
from scipy.linalg import expm
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, fci
scf.hf.MUTE_CHKFILE = True

R0, n, na, nb, delta = 2.2, 10, 8, 7, 4e-3

def molecule(R, charge=0):
    return gto.M(atom=[('N', (0, 0, 0)), ('O', (0, 0, R))], unit='Bohr', basis='sto-3g',
                 charge=charge, spin=1 - charge, verbose=0)

def ao_ints(R):
    m = molecule(R)
    return (m.intor('int1e_ovlp'), m.intor('int1e_kin') + m.intor('int1e_nuc'),
            m.intor('int2e'), m.energy_nuc())

def tr2(C, eri):
    return np.einsum('abcd,ap,bq,cr,ds->pqrs', eri, C, C, C, C, optimize=True)

def lowdin(S):
    s, u = np.linalg.eigh(S)
    return (u / np.sqrt(s)) @ u.T

def stencil(f):  # values at -2,-1,+1,+2 steps
    return (f[0] - 8 * f[1] + 8 * f[2] - f[3]) / (12 * delta)

def connection(T, h, e):
    return T.T @ h + h @ T, (np.einsum('tp,tqrs->pqrs', T, e) + np.einsum('tq,ptrs->pqrs', T, e)
        + np.einsum('tr,pqts->pqrs', T, e) + np.einsum('ts,pqrt->pqrs', T, e))

mol = molecule(R0)
S0, hao, eao, enn = ao_ints(R0)
C0 = lowdin(S0); Y0 = np.linalg.inv(C0)
h, eri = C0.T @ hao @ C0, tr2(C0, eao)

def derivative_ints(atom):
    p0, p1 = mol.aoslice_by_atom()[atom][2:]
    def on_atom(a):
        d = np.zeros_like(a); d[p0:p1] = -a[p0:p1]; return d
    sx = on_atom(mol.intor('int1e_ipovlp')[2]); sx = sx + sx.T
    hb = on_atom((mol.intor('int1e_ipkin') + mol.intor('int1e_ipnuc'))[2]); hb = hb + hb.T
    with mol.with_rinv_at_nucleus(atom):
        v = -mol.atom_charge(atom) * mol.intor('int1e_iprinv')[2]
    d = on_atom(mol.intor('int2e_ip1')[2])
    ex = d + np.einsum('jikl->ijkl', d) + np.einsum('klij->ijkl', d) + np.einsum('lkij->ijkl', d)
    s, u = np.linalg.eigh(S0); r = np.sqrt(s)
    T = u @ (-(u.T @ sx @ u) / ((r[:, None] + r[None, :]) * r[None, :])) @ u.T
    return dict(nuc=(-1 if atom == 1 else 1) * enn / R0, vop=C0.T @ (v + v.T) @ C0,
                hb=C0.T @ hb @ C0, eri=tr2(C0, ex), S=C0.T @ sx @ C0, T=T, kap=(T - T.T) / 2)

dO, dN = derivative_ints(1), derivative_ints(0)
shifted = [ao_ints(R0 + k * delta) for k in (-2, -1, 1, 2)]
def fd_hamiltonian(Cs):
    return (stencil([c.T @ a[1] @ c for c, a in zip(Cs, shifted)]),
            stencil([tr2(c, a[2]) for c, a in zip(Cs, shifted)]), stencil([a[3] for a in shifted]))
CL = [lowdin(a[0]) for a in shifted]
h_fd, e_fd, enn_fd = fd_hamiltonian(CL)
assert abs(Y0 @ stencil(CL) - dO['T']).max() < 1e-7
assert abs(dO['T'] + dO['T'].T + dO['S']).max() < 1e-12
ch, ce = connection(dO['T'], h, eri)
h_tot, e_tot = dO['vop'] + dO['hb'] + ch, dO['eri'] + ce
assert abs(h_tot - h_fd).max() < 1e-6 and abs(e_tot - e_fd).max() < 1e-6

def gen_fock(g, G):
    Gs = (G + G.transpose(1, 0, 2, 3) + G.transpose(0, 1, 3, 2) + G.transpose(1, 0, 3, 2)) / 4
    Gs = (Gs + Gs.transpose(2, 3, 0, 1)) / 2
    return h @ ((g + g.T) / 2) + np.einsum('tqrs,pqrs->tp', eri, Gs)

def parts(g, G, d):
    F = gen_fock(g, G)
    return np.array([d['nuc'], np.sum(d['vop'] * g), np.sum(d['hb'] * g), np.sum(d['eri'] * G) / 2,
                     -np.sum(d['S'] * (F + F.T)) / 2, np.sum(d['kap'] * (F - F.T))])

def energy(g, G):
    return enn + np.sum(h * g) + np.sum(eri * G) / 2

# ROHF trial determinant with the unpaired electron in one real pi* orbital
px = np.array(['px' in l for l in mol.ao_labels()]); py = np.array(['py' in l for l in mol.ao_labels()])
cat = scf.RHF(molecule(R0, 1)); cat.kernel()
cand = cat.mo_coeff[:, 7:9] * px[:, None]
v = cand[:, np.argmax((cand ** 2).sum(0))]; v = v / np.sqrt(v @ S0 @ v)
dmb = cat.mo_coeff[:, :7] @ cat.mo_coeff[:, :7].T
mf = scf.ROHF(mol); mf.max_cycle = 200; mf.conv_tol = 1e-10
mf.kernel(dm0=np.array([dmb + np.outer(v, v), dmb]))
if not mf.converged:
    mo, occ = mf.mo_coeff, mf.mo_occ
    mf = mf.newton(); mf.kernel(mo, occ)
assert mf.converged
U = Y0 @ mf.mo_coeff
Ta, Tb = U[:, mf.mo_occ > 0.5], U[:, mf.mo_occ > 1.5]

# explicit Fock space: excitation operators on alpha and beta strings
def strings(k):
    occs = list(combinations(range(n), k)); idx = {o: i for i, o in enumerate(occs)}
    E = np.zeros((n, n, len(occs), len(occs)))
    for J, o in enumerate(occs):
        for q in o:
            E[q, q, J, J] = 1
            for p in set(range(n)) - set(o):
                between = sum(min(p, q) < t < max(p, q) for t in o)
                E[p, q, idx[tuple(sorted(set(o) - {q} | {p}))], J] = (-1) ** between
    cls = np.array([px[list(o)].sum() % 2 + 2 * (py[list(o)].sum() % 2) for o in occs])
    return occs, E.reshape(n * n, len(occs), len(occs)), cls
oa, Ea, ca = strings(na); ob, Eb, cb = strings(nb)
cT = np.outer([np.linalg.det(Ta[list(o)]) for o in oa], [np.linalg.det(Tb[list(o)]) for o in ob])
i0, j0 = np.unravel_index(np.argmax(abs(cT)), cT.shape)
blocks = [(np.where(ca == c)[0], np.where(cb == c ^ ca[i0] ^ cb[j0])[0]) for c in range(4)]
ia = np.concatenate([np.repeat(A, len(B)) for A, B in blocks])
ib = np.concatenate([np.tile(B, len(A)) for A, B in blocks])
vT = cT[ia, ib]
assert abs(vT @ vT - 1) < 1e-8

def fock_matrix(h1, e2, const):
    hp = (h1 - np.einsum('prrq->pq', e2) / 2).ravel(); out = []
    for E in (Ea, Eb):
        V = np.tensordot(e2.reshape(n * n, n * n), E, 1)
        out.append((np.tensordot(hp, E, 1) + np.tensordot(E, V, axes=([0, 2], [0, 1])) / 2, V))
    M = np.block([[np.tensordot(Ea[:, A][:, :, A2], out[1][1][:, B][:, :, B2], axes=(0, 0))
                   .transpose(0, 2, 1, 3).reshape(len(A) * len(B), len(A2) * len(B2))
                   for A2, B2 in blocks] for A, B in blocks])
    M += out[0][0][np.ix_(ia, ia)] * (ib[:, None] == ib[None, :])
    M += out[1][0][np.ix_(ib, ib)] * (ia[:, None] == ia[None, :])
    return M + const * np.eye(len(ia))

def full(x):
    c = np.zeros(cT.shape); c[ia, ib] = x; return c
def lift(M):
    return np.tensordot(M.ravel(), Ea, 1), np.tensordot(M.ravel(), Eb, 1)
def one_body(M, c):
    A, B = lift(M); return A @ c + c @ B.T
def all_E(c):
    t = np.tensordot(Ea, c, 1) + np.tensordot(c, Eb, axes=(1, 2)).transpose(1, 0, 2)
    return t.reshape(n, n, -1)
def rdms(bra, ket):  # bra holds the coefficients of the row vector <L|
    ov = np.sum(bra * ket); t = all_E(ket).reshape(n * n, -1)
    s = all_E(bra).transpose(1, 0, 2).reshape(n * n, -1)
    g = (t @ bra.ravel()).reshape(n, n) / ov
    return g, (s @ t.T).reshape(n, n, n, n) / ov - np.einsum('qr,ps->pqrs', np.eye(n), g)

H = fock_matrix(h, eri, enn); Hx = fock_matrix(h_fd, e_fd, enn_fd)
ek, vk = np.linalg.eigh(H); E0, v0 = ek[0], vk[:, 0]; ck = vk.T @ vT
project = lambda tau: vk @ (ck * np.exp(-tau * (ek - E0)))

solver = fci.direct_spin1.FCI(); solver.verbose = 0; solver.conv_tol = 1e-12; solver.max_cycle = 300
e_ref, ci0 = solver.kernel(U.T @ h @ U, tr2(U, eri), n, (na, nb), ecore=enn)
e_pts = [solver.kernel((c @ U).T @ a[1] @ (c @ U), tr2(c @ U, a[2]), n, (na, nb),
                       ci0=ci0, ecore=a[3])[0] for c, a in zip(CL, shifted)]
g_fd = stencil(e_pts)
assert abs(e_ref - E0) < 1e-8 and abs(vT @ H @ vT - mf.e_tot) < 1e-7

pure = rdms(full(v0), full(v0)); mixed = rdms(cT, full(v0))
pO, pN, pm = parts(*pure, dO), parts(*pure, dN), parts(*mixed, dO)
g0 = pO.sum(); Fp, Fm = gen_fock(*pure), gen_fock(*mixed)
assert abs(g0 - g_fd) < 1e-6 and abs(pO[:2].sum() - g_fd) > 1e-2
assert abs(Fp - Fp.T).max() < 1e-8 and abs(Fm - Fm.T).max() > 1e-3
assert abs(energy(*mixed) - E0) < 1e-9 and abs(pm.sum() - g0) > 1e-3
assert abs(g0 + pN.sum()) < 1e-9 and abs(pm.sum() + parts(*mixed, dN).sum()) < 1e-9
assert abs(pO[:2].sum() + pN[:2].sum()) > 1e-3
D = np.random.default_rng(1).normal(size=(n, n)); dh, de = connection(D, h, eri)
span = dict(nuc=0, vop=0 * h, hb=dh, eri=de, S=D + D.T, kap=0 * h)
assert abs(parts(*pure, span).sum()) < 1e-7 and abs(parts(*mixed, span).sum()) > 1e-4

print(f"NO STO-3G, R = {R0} bohr, {n} orbitals, sector dimension {len(ia)} of {cT.size}")
print(f"E_ROHF = {mf.e_tot:.8f} Ha, E_FCI = {E0:.8f} Ha, |c0| = {abs(ck[0]):.6f}")
print("overlap eigenvalues min, max = %.5f %.5f" % tuple(np.linalg.eigvalsh(S0)[[0, -1]]))
print(f"max|S~^x| = {abs(dO['S']).max():.5f}, max|kappa| = {abs(dO['kap']).max():.5f} 1/bohr")
names = ['nuclear repulsion', 'operator V^x.gam', 'moving basis 1e', 'moving basis 2e',
         '-tr(S^x W)', 'rotation kappa']
for nm, a, b, c in zip(names, pO, pN, pm):
    print(f"{nm:18s} pure O {a:+.6f}  pure N {b:+.6f}  mixed O {c:+.6f} Ha/bohr")
print(f"electrostatic part O {pO[:2].sum():+.6f}, N {pN[:2].sum():+.6f} Ha/bohr")
print(f"Pulay sum O {pO[2:5].sum():+.6f}, N {pN[2:5].sum():+.6f} Ha/bohr")
print(f"dE/dz_O formula {g0:+.8f}, FCI finite difference {g_fd:+.8f} Ha/bohr")
conv = pc['Hartree energy in eV'][0] / (pc['Bohr radius'][0] * 1e10)
print(f"force on O = {-g0:+.6f} Ha/bohr = {-g0 * conv:+.4f} eV/Angstrom")
print(f"mixed energy - E_FCI = {energy(*mixed) - E0:+.1e} Ha, mixed g = {pm.sum():+.6f} Ha/bohr")
print(f"max|F-F^T| pure {abs(Fp - Fp.T).max():.1e}, mixed {abs(Fm - Fm.T).max():.5f} Ha")

# Gram-Schmidt orbitals aligned with the Lowdin orbitals at R0
align = np.linalg.cholesky(S0).T @ C0
CG = [np.linalg.inv(np.linalg.cholesky(a[0])).T @ align for a in shifted]
hg, eg, _ = fd_hamiltonian(CG); TG = Y0 @ stencil(CG)
g_gs = lambda g, G: enn_fd + np.sum(hg * g) + np.sum(eg * G) / 2
assert abs(g_gs(*pure) - g0) < 1e-6 and abs(g_gs(*mixed) - pm.sum()) > 1e-5
assert abs(g_gs(*mixed) - pm.sum() - np.sum(((TG - TG.T) / 2 - dO['kap']) * (Fm - Fm.T))) < 1e-6
print(f"Gram-Schmidt g: pure {g_gs(*pure):+.6f}, mixed {g_gs(*mixed):+.6f} Ha/bohr")
print(f"kappa = 0 g: mixed {pm[:5].sum():+.6f} Ha/bohr")

# exact back propagation of the trial against the exact ket
amp = ck * (vk.T @ (Hx @ v0)) / ck[0]
k1 = 1 + np.argmax(abs(amp[1:]) > 1e-7); gap = ek[k1] - E0
tan_th = np.sqrt(1 - ck[0] ** 2) / abs(ck[0]); sig = np.linalg.norm(Hx @ v0 - g0 * v0)
print(f"gap = {gap:.5f} Ha, tan(theta) = {tan_th:.5f}, sigma(H^x) = {sig:.4f} Ha/bohr")
print(f"leading amplitude (c1/c0)<1|H^x|0> = {amp[k1]:+.6f} Ha/bohr")
kv0 = one_body(dO['kap'], full(v0))[ia, ib]; err = {}
for tau in (0, 1, 2, 5, 10, 20, 40, 80):
    L = project(tau); p = parts(*rdms(full(L), full(v0)), dO); err[tau] = p.sum() - g0
    bound = np.exp(-gap * tau) * tan_th * sig
    assert abs(p.sum() - L @ Hx @ v0 / (L @ v0)) < 1e-6
    comm = (L @ H @ kv0 - L @ one_body(dO['kap'], full(H @ v0))[ia, ib]) / (L @ v0)
    assert abs(p[5] - comm) < 1e-8 and abs(err[tau]) < bound + 1e-6
    print(f"tau {tau:2d} 1/Ha: g {p.sum():+.6f} err {err[tau]:+.2e} bound {bound:.2e} rot {p[5]:+.2e} Ha/bohr")
assert abs(err[80]) < 1e-6
print(f"decay rate of err, tau 20 to 40: {np.log(abs(err[20] / err[40])) / 20:.5f} Ha")

# auxiliary-field form of H
lam, w = np.linalg.eigh(eri.reshape(n * n, n * n)); keep = lam > 1e-11
Lg = (w[:, keep] * np.sqrt(lam[keep])).T; nf = len(Lg); L3 = Lg.reshape(nf, n, n)
Tm = np.hstack([Ta, Tb]); vbar = Lg @ (Tm @ Tm.T).ravel()
K = h - np.einsum('gpr,grq->pq', L3, L3) / 2 + (vbar @ Lg).reshape(n, n)
acc = one_body(K, cT) + (enn - vbar @ vbar / 2) * cT
for M, vb in zip(L3, vbar):
    t = one_body(M, cT) - vb * cT; acc += (one_body(M, t) - vb * t) / 2
assert abs(acc - full(H @ vT)).max() < 1e-6
print(f"number of auxiliary fields = {nf}")

def green(Lm, Rm):
    out = []
    for s in (slice(0, na), slice(na, na + nb)):
        Ld = Lm[:, :, s].conj().transpose(0, 2, 1)
        G = Rm[:, :, s] @ np.linalg.inv(Ld @ Rm[:, :, s]) @ Ld
        out.append(G.transpose(0, 2, 1).reshape(-1, n * n))
    return out
def wick_average(Ga, Gb, wt):
    g = Ga + Gb; wt = (wt / wt.sum())[:, None]
    ex = ((wt * Ga).T @ Ga + (wt * Gb).T @ Gb).reshape(n, n, n, n)
    return (wt * g).sum(0).reshape(n, n), ((wt * g).T @ g).reshape(n, n, n, n) - np.einsum('psrq->pqrs', ex)

# one fixed path, 2 forward and 3 backward steps: determinants against Fock space
rng = np.random.default_rng(7); dt = 0.05
Xs = [1j * np.sqrt(dt) * ((rng.normal(size=nf) + 0.1j * rng.normal(size=nf)) @ Lg).reshape(n, n) for _ in range(5)]
eK = expm(-dt * K / 2); KA, KB = [expm(-dt * M / 2) for M in lift(K)]
Bm = [eK @ expm(X) @ eK for X in Xs]
BF = [(KA @ expm(lift(X)[0]) @ KA, KB @ expm(lift(X)[1]) @ KB) for X in Xs]
ket, bra = cT.astype(complex), cT.astype(complex)
for A, B in BF[:2]: ket = A @ ket @ B.T
for A, B in BF[:1:-1]: bra = A.T @ bra @ B
ref = rdms(bra, ket); phiR = (Bm[1] @ Bm[0] @ Tm)[None]; dag = [b.conj().T for b in Bm]
good = wick_average(*green((dag[2] @ dag[3] @ dag[4] @ Tm)[None], phiR), np.ones(1))
bad = wick_average(*green((dag[4] @ dag[3] @ dag[2] @ Tm)[None], phiR), np.ones(1))
dev = max(abs(good[0] - ref[0]).max(), abs(good[1] - ref[1]).max()); devbad = abs(bad[0] - ref[0]).max()
assert dev < 1e-8 and devbad > 1e-4
print(f"single path: Wick vs Fock space {dev:.1e}, wrong step order {devbad:.1e}")

# unconstrained force-biased walk with stored fields and back propagation
dt, nfw, nbp, nw = 0.02, 20, 20, 1500
eK = expm(-dt * K / 2).astype(complex); Lc = Lg.astype(complex); sq = np.sqrt(dt)
def step(phi, X):
    phi = eK @ phi; term = phi
    for k in range(1, 7):
        term = X @ term / k; phi = phi + term
    return eK @ phi
def normalise(phi):
    a, b = Ta.T @ phi[:, :, :na], Tb.T @ phi[:, :, na:]
    new = np.concatenate([phi[:, :, :na] @ np.linalg.inv(a), phi[:, :, na:] @ np.linalg.inv(b)], axis=2)
    return new, np.log(np.linalg.det(a) * np.linalg.det(b))
start = np.broadcast_to(Tm.astype(complex), (nw, n, na + nb)).copy()
phi, logw, stored = start, np.zeros(nw, complex), []
for it in range(nfw + nbp):
    if it == nfw: phi_n = phi
    xbar = -1j * sq * ((phi @ Tm.T).reshape(nw, -1) @ Lc.T - vbar)
    x = rng.normal(size=(nw, nf)); y = x - xbar
    phi, lr = normalise(step(phi, 1j * sq * (y @ Lc).reshape(nw, n, n)))
    logw += lr + (x * xbar - xbar ** 2 / 2).sum(1) - 1j * sq * (y @ vbar)
    if it >= nfw: stored.append(y)
phiL = start
for y in stored[::-1]:
    phiL = normalise(step(phiL, (1j * sq * (y @ Lc)).conj().reshape(nw, n, n)))[0]
wt = np.exp(logw - logw.real.max()); Ga, Gb = green(phiL, phi_n)
pq = parts(*wick_average(Ga, Gb, wt), dO).real
Vc = e_tot.reshape(n * n, -1); Vx = np.einsum('pqrs->psrq', e_tot).reshape(n * n, -1); gw = Ga + Gb
loc = dO['nuc'] + gw @ h_tot.ravel() + (((gw @ Vc) * gw).sum(1) - ((Ga @ Vx) * Ga).sum(1) - ((Gb @ Vx) * Gb).sum(1)) / 2
mean = (wt * loc).sum() / wt.sum()
se = np.std((wt / wt.mean() * (loc - mean)).real) / np.sqrt(nw)
pex = parts(*rdms(full(project(nbp * dt)), full(project(nfw * dt))), dO)
assert abs(mean.real - pq.sum()) < 1e-8
# four standard errors plus an allowance for the finite time step
assert abs(pq.sum() - pex.sum()) < 4 * se + 5e-3 and abs(pex[4]) > 5 * se
print(f"walk: {nw} paths, dt = {dt} 1/Ha, {nfw} forward + {nbp} back steps")
print(f"average phase |sum w|/sum|w| = {abs(wt.sum()) / abs(wt).sum():.4f}")
for nm, a, b in zip(names[1:], pq[1:], pex[1:]):
    print(f"{nm:18s} walk {a:+.4f}  exact at same times {b:+.4f} Ha/bohr")
print(f"g walk = {pq.sum():+.4f} +- {se:.4f}, exact at same times {pex.sum():+.4f} Ha/bohr")
print("PASS")
```

It prints:

```
NO STO-3G, R = 2.2 bohr, 10 orbitals, sector dimension 1344 of 5400
E_ROHF = -127.52806234 Ha, E_FCI = -127.66480515 Ha, |c0| = 0.957967
overlap eigenvalues min, max = 0.26485 1.78996
max|S~^x| = 0.59357, max|kappa| = 0.02356 1/bohr
nuclear repulsion  pure O -11.570248  pure N +11.570248  mixed O -11.570248 Ha/bohr
operator V^x.gam   pure O +8.717995  pure N -9.368598  mixed O +8.687474 Ha/bohr
moving basis 1e    pure O +14.458413  pure N -13.807810  mixed O +15.542305 Ha/bohr
moving basis 2e    pure O -11.403185  pure N +11.403185  mixed O -12.291191 Ha/bohr
-tr(S^x W)         pure O -0.398711  pure N +0.398711  mixed O -0.453606 Ha/bohr
rotation kappa     pure O -0.000000  pure N +0.000000  mixed O +0.000104 Ha/bohr
electrostatic part O -2.852253, N +2.201649 Ha/bohr
Pulay sum O +2.656517, N -2.005914 Ha/bohr
dE/dz_O formula -0.19573570, FCI finite difference -0.19573570 Ha/bohr
force on O = +0.195736 Ha/bohr = +10.0651 eV/Angstrom
mixed energy - E_FCI = +4.3e-14 Ha, mixed g = -0.085163 Ha/bohr
max|F-F^T| pure 8.0e-15, mixed 0.00860 Ha
Gram-Schmidt g: pure -0.195736, mixed -0.080505 Ha/bohr
kappa = 0 g: mixed -0.085267 Ha/bohr
gap = 0.28993 Ha, tan(theta) = 0.29947, sigma(H^x) = 1.5064 Ha/bohr
leading amplitude (c1/c0)<1|H^x|0> = +0.000730 Ha/bohr
tau  0 1/Ha: g -0.085163 err +1.11e-01 bound 4.51e-01 rot +1.04e-04 Ha/bohr
tau  1 1/Ha: g -0.171964 err +2.38e-02 bound 3.38e-01 rot -3.62e-04 Ha/bohr
tau  2 1/Ha: g -0.188829 err +6.91e-03 bound 2.53e-01 rot -1.52e-04 Ha/bohr
tau  5 1/Ha: g -0.195420 err +3.16e-04 bound 1.06e-01 rot -1.92e-06 Ha/bohr
tau 10 1/Ha: g -0.195705 err +3.10e-05 bound 2.48e-02 rot +1.35e-07 Ha/bohr
tau 20 1/Ha: g -0.195734 err +2.08e-06 bound 1.37e-03 rot +6.91e-10 Ha/bohr
tau 40 1/Ha: g -0.195736 err +6.66e-09 bound 4.15e-06 rot +1.12e-12 Ha/bohr
tau 80 1/Ha: g -0.195736 err +6.44e-14 bound 3.81e-11 rot -2.27e-17 Ha/bohr
decay rate of err, tau 20 to 40: 0.28720 Ha
number of auxiliary fields = 53
single path: Wick vs Fock space 3.2e-15, wrong step order 5.1e-02
walk: 1500 paths, dt = 0.02 1/Ha, 20 forward + 20 back steps
average phase |sum w|/sum|w| = 0.9997
operator V^x.gam   walk +8.6262  exact at same times +8.6125 Ha/bohr
moving basis 1e    walk +15.2740  exact at same times +15.3725 Ha/bohr
moving basis 2e    walk -12.0012  exact at same times -12.0758 Ha/bohr
-tr(S^x W)         walk -0.4439  exact at same times -0.4447 Ha/bohr
rotation kappa     walk +0.0004  exact at same times -0.0008 Ha/bohr
g walk = -0.1147 +- 0.0044, exact at same times -0.1066 Ha/bohr
PASS
```
